## A two-mode model of the Friedel–Eshelby volume deviation

A substitutional solution obeys volume additivity if its volume per atom is $(1-x)V_A+xV_B$, where $x$ is the atomic fraction of B and $V_A$, $V_B$ are the atomic volumes of the pure solids. A misfitting atom B strains its host A, and the strained volumes need not add up. In linear elasticity, with a dilute atom B treated as an elastic sphere of small misfit in an isotropic host with a free surface, the partial atomic volume $\bar V_B$ obeys

$$
\bar V_B-V_A=(V_B-V_A)\,\frac{1+4G_A/3K_A}{1+4G_A/3K_B},
$$

with $K$ the bulk modulus and $G$ the shear modulus. A sphere with two deformation modes yields this law in closed form.

### The model

One atom of B is an elastic sphere of free volume $V_B$. It is bonded into a spherical hole of volume $V_A$ at the centre of a ball of A. Before B is inserted, the ball including its hole has volume $NV_A$. The finished ball thus represents $N-1$ atoms of A and one atom of B, and

$$
x=\frac1N=\frac{a^3}{b^3},
$$

where $a$ is the hole radius and $b$ the outer radius. The outer surface is free and the external pressure is zero. The misfit

$$
\delta=\frac{V_B-V_A}{V_A}
$$

is treated to first order in the strains, hence to second order in the energy. All moduli are positive.

A radial displacement $u(r)$ in the isotropic shell is in equilibrium if $\frac{d}{dr}\left(u'+2u/r\right)=0$. The general solution has two amplitudes:

$$
u(r)=\frac r3\left(\alpha+\beta\,\frac{a^3}{r^3}\right).
$$

The mode $\alpha$ is a uniform dilatation. The mode $\beta$ has zero dilatation and is pure shear. The volume swept out by a spherical surface of radius $r$ is

$$
4\pi r^2u=\alpha\,\frac{4\pi r^3}{3}+\beta V_A .
$$

The hole therefore grows by $(\alpha+\beta)V_A$, and the ball grows by

$$
\Delta V=V_A\left(\beta+\frac{\alpha}{x}\right).
$$

The inserted sphere must fill the hole, so its dilatation relative to its free state is $\alpha+\beta-\delta$. This dilatation is uniform, and the shear modulus of B does not enter.

### Energy and solution

The strains in the shell are $\varepsilon_{rr}=u'$ and $\varepsilon_{\theta\theta}=\varepsilon_{\phi\phi}=u/r$. Their trace is $\alpha$, and the squares of the deviatoric components sum to $\frac23\beta^2a^6/r^6$. Integration of the elastic energy density $\frac12K_A(\mathrm{tr}\,\varepsilon)^2+G_A\,\varepsilon'_{ij}\varepsilon'_{ij}$ over the shell, where $\varepsilon'$ is the deviatoric strain, and addition of the energy of the inserted sphere give

$$
\frac{W}{V_A}=\frac{K_B}{2}(\alpha+\beta-\delta)^2+\frac{K_A}{2}\,\frac{1-x}{x}\,\alpha^2+\frac{2G_A}{3}(1-x)\beta^2 .
$$

With the abbreviation $\gamma=4G_A/3$, the two conditions for a stationary energy are

$$
\begin{pmatrix}K_B+K_A\frac{1-x}{x}&K_B\\[2pt]K_B&K_B+\gamma(1-x)\end{pmatrix}
\begin{pmatrix}\alpha\\ \beta\end{pmatrix}
=K_B\delta\begin{pmatrix}1\\1\end{pmatrix}.
$$

For $0<x<1$ the quadratic form is positive definite, so the stationary point is the minimum. Subtraction of the two rows gives $\alpha=x\gamma\beta/K_A$. This is also the condition that the radial stress vanishes at $r=b$. Insertion into the second row gives

$$
\beta=\frac{\delta}{1+x\gamma/K_A+(1-x)\gamma/K_B}.
$$

The growth of the ball follows as

$$
\Delta V=(V_B-V_A)f(x),\qquad
f(x)=\frac{1+\gamma/K_A}{1+x\gamma/K_A+(1-x)\gamma/K_B}.
$$

### From the ball to the partial volume

Consider a solution made of $N_B$ identical, separate balls, with $N=(N_A+N_B)/N_B$ continued to real values. Its volume is the sum of the ball volumes, without the gaps between them. This volume is homogeneous of first degree in $N_A$ and $N_B$, and per atom it is

$$
V_m(x)=V_A+x(V_B-V_A)f(x).
$$

The intercept rule $\bar V_B=V_m+(1-x)\,dV_m/dx$ gives, for $x\to0$,

$$
\bar V_B-V_A=(V_B-V_A)f(0)=(V_B-V_A)\frac{1+4G_A/3K_A}{1+4G_A/3K_B}.
$$

This is the general statement. Its numerator has two parts. The 1 comes from the shear mode $\beta$, which sweeps the same volume through every sphere around the defect. The term $4G_A/3K_A$ comes from the uniform mode $\alpha$, the image dilatation that frees the outer surface from stress. In the dilute limit $\alpha$ vanishes in proportion to $x$, but it acts on a volume $V_A/x$, and the product stays finite.

The excess volume per atom, measured from additivity, is

$$
V^E(x)=x(1-x)\,(V_B-V_A)\,
\frac{\gamma\left(1/K_A-1/K_B\right)}{1+x\gamma/K_A+(1-x)\gamma/K_B}.
$$

For $0<x<1$ it has the sign of $(V_B-V_A)(K_B-K_A)$. It vanishes at every composition if $K_A=K_B$.

### Why the bulk moduli decide

Let $P=K_B(\delta-\alpha-\beta)$ be the pressure in the inserted sphere. The first stationarity condition reads

$$
K_A\alpha\,\frac{1-x}{x}=P .
$$

It says that the hydrostatic stress, integrated over the ball, is zero. The sphere loses the volume $PV_A/K_B$ by compression, and the shell gains $PV_A/K_A$ by dilatation. The balance per atom of B is

$$
\frac{V^E}{x}=PV_A\left(\frac1{K_A}-\frac1{K_B}\right),\qquad P=\gamma(1-x)\beta .
$$

An oversized atom has $P>0$. If B is stiffer than A in compression, the host gains more volume than the atom loses, and the excess is positive.

This balance also leads from the ball to a body of any shape. In mechanical equilibrium without body forces and surface tractions, the integral of each stress component over the body is zero. The host's integrated dilatation is then $PV_A/K_A$ for each B atom, with $P$ the mean pressure in the atom. If the atoms are so far apart and so far from the surface that $P$ has its infinite-host value $\gamma\delta/(1+\gamma/K_B)$, the general statement follows again.

### Numbers for a model pair

Consider a model pair in which A has the elastic constants of Cu and B those of Au, from the room-temperature values listed by Blaschke. For a cubic crystal $K=(C_{11}+2C_{12})/3$, which gives

- $K_A$ = 137 GPa for Cu,
- $K_B$ = 173 GPa for Au.

The model needs an isotropic host. Its shear modulus is taken as the Voigt average $G=(C_{11}-C_{12}+3C_{44})/5$, which gives $G_A$ = 54.8 GPa. The two ratios in the law are then $\gamma/K_A$ = 0.534 and $\gamma/K_B$ = 0.423. The misfit is an assumed small parameter of the model, $\delta$ = 0.03, and not that of Au in Cu. Volumes and pressures that depend on it belong to the model, whereas $f$ is independent of it.

For $N=8$ the two-by-two system has the solution $\alpha$ = 0.00139 and $\beta$ = 0.0209. The ball grows by $\beta+8\alpha$ = 0.03203 in units of $V_A$. Division by $\delta$ gives $f$ = 1.068, in agreement with the closed form. Other sizes follow in the same way:

| $N$ | $f(1/N)$ | excess per B atom, $V^E/(xV_A)$, in percent | $P$ in GPa |
|---|---|---|---|
| 2 | 1.038 | 0.113 | 0.742 |
| 4 | 1.057 | 0.172 | 1.13 |
| 8 | 1.068 | 0.203 | 1.34 |
| $\infty$ | 1.078 | 0.234 | 1.54 |

The last row is the general statement. The factor rises towards it with $N$, because $K_B>K_A$ makes the denominator of $f$ fall as $x$ falls. In the dilute limit the shear mode contributes 0.703 to $f$ and the image dilatation 0.375. Without the image term the factor would lie below 1, and the excess volume would have the wrong sign. The partial volume of B is 1.0323 $V_A$, compared with $V_B$ = 1.0300 $V_A$ for additivity.

The choice of the isotropic average affects the size of the deviation. The Reuss average

$$
G=\frac{5(C_{11}-C_{12})C_{44}}{4C_{44}+3(C_{11}-C_{12})}
$$

gives $G_A$ = 40.1 GPa and a dilute factor of 1.062. The sign of the deviation is the same, since it depends on the bulk moduli and the misfit.

### The other end of the composition range

For $x\to1$ the shell of A becomes thin, and the intercept rule $\bar V_A=V_m-x\,dV_m/dx$ gives

$$
\bar V_A-V_A=(V_B-V_A)\,\frac{\gamma\left(1/K_A-1/K_B\right)}{1+\gamma/K_A}.
$$

The general statement for dilute A in a host B is obtained by exchange of the labels. Written in the same form, it is

$$
\bar V_A-V_A=(V_B-V_A)\,\frac{\gamma_B\left(1/K_A-1/K_B\right)}{1+\gamma_B/K_A},\qquad \gamma_B=\frac{4G_B}{3}.
$$

The two expressions agree if $G_A=G_B$. For $G_A\neq G_B$ they differ if also $K_A\neq K_B$ and $V_A\neq V_B$, because A remains the outer, sheared part of the ball at every $x$, whereas a dilute atom of A in B shears its host B. With the Voigt average for B in the model pair, $G_B$ = 31.1 GPa, the coefficient of $V_B-V_A$ is 0.0723 in the ball and 0.0483 in the general statement for dilute A in B. Both are positive, since $K_B>K_A$.

The ball thus reproduces the general law at the A-rich end for all positive moduli, and at the B-rich end for equal shear moduli.